# Field-stop dose and drift-layer thickness

Dear colleague,

In the blocking state of an n-channel field-stop IGBT, the voltage, the peak field and the drift doping together set the thickness of the drift layer. They also set the least donor dose of the field-stop layer behind it. The six problems below derive both quantities and then size a silicon device for 1200 V.

**Conventions and premises.** The coordinate $x$ runs from the p-body junction at $x=0$ through the n-type drift layer, $0<x<W$, then through the n-type field-stop layer, $W<x<W+d$, to the p-type collector. The problem is one-dimensional. The elementary charge is $q>0$, and the permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$. Under blocking bias the field points from the n side to the p-body, towards $-x$, and $E(x)=-E_x$ denotes its magnitude.

The drift layer has a uniform density $N$ of ionised donors. Mobile charge in the depleted region is set to zero, and so is the field in neutral material. $E_c$ is the prescribed peak field, the same for all designs compared. $V$ is the potential drop across the drift layer alone.

## Problem 1: the voltage of the drift layer

*The drift layer is fully depleted and the field at the junction is $E_c$. Find $E(x)$ and $V$.*

**Solution.** Gauss's law gives $dE_x/dx=qN/\varepsilon$, so the magnitude obeys

$$\frac{dE}{dx}=-\frac{qN}{\varepsilon},\qquad E(x)=E_c-\frac{qNx}{\varepsilon}.$$

The field falls linearly from the junction, so $E_c$ is the largest field in the drift layer. At the far side it has the residual value

$$E_W=E_c-\frac{qNW}{\varepsilon}.$$

Full depletion requires $E_W\ge 0$, that is $NW\le\varepsilon E_c/q$. Integrating the field over the layer gives

$$V=\int_0^W E\,dx=E_cW-\frac{qNW^2}{2\varepsilon}.$$

The same result reads $V=W(E_c+E_W)/2$: thickness times the mean of the two end fields.

## Problem 2: the dose that ends the field

*The field-stop layer has an ionised donor profile $N_s(x)$ with dose $D=\int_W^{W+d}N_s\,dx$. What dose brings the field to zero before the collector?*

**Solution.** As long as the stop layer is depleted up to $x$, Gauss's law gives

$$E(x)=E_W-\frac{q}{\varepsilon}\int_W^x N_s\,dx'.$$

The integral grows continuously from 0 to $D$. The field therefore reaches zero within the layer if and only if $qD/\varepsilon\ge E_W$. Inserting $E_W$ from Problem 1,

$$D\ge D_{\min}=\frac{\varepsilon E_W}{q}=\frac{\varepsilon E_c}{q}-NW.$$

The shape of the profile drops out. At $D=D_{\min}$ the field vanishes at the collector edge of the stop layer; a larger dose leaves part of the layer neutral.

The collector cannot supply the missing charge with its acceptors. They are negative when ionised, and negative charge makes $E$ rise with $x$.

A dose sized at $E_c$ also serves every lower blocking voltage. With a smaller junction field $E_0$ the residual field is $E_0-qNW/\varepsilon$, which is smaller than $E_W$. If this expression is negative, the field already ends inside the drift layer.

## Problem 3: thickness from voltage

*Given $V$, $E_c$ and $N>0$, find $W$ and express $D_{\min}$ without it.*

**Solution.** The voltage formula is a quadratic equation in $W$, with roots

$$W_\pm=\frac{\varepsilon}{qN}\left(E_c\pm S\right),\qquad S=\sqrt{E_c^2-\frac{2qNV}{\varepsilon}}.$$

The residual field at each root is $E_c-qNW_\pm/\varepsilon=\mp S$. For $S>0$ the upper root would need a negative field magnitude, so it is discarded. The lower root has $E_W=S$.

Multiplying numerator and denominator of $W_-$ by $E_c+S$, and using $E_c^2-S^2=2qNV/\varepsilon$, gives

$$W=\frac{V}{(E_c+S)/2},\qquad D_{\min}=\frac{\varepsilon S}{q}.$$

A real $S$ requires

$$N\le N_T=\frac{\varepsilon E_c^2}{2qV}.$$

Above $N_T$, no thickness supports $V$ at the peak field $E_c$.

## Problem 4: comparison with a triangular field

*A design without a field stop lets the field fall to zero at the far side of the drift layer. Compare its thickness with $W$ at the same $E_c$ and $V$, and take $N\to 0$ in the field-stop design.*

**Solution.** The triangular profile has $E_W=0$, hence $S=0$. This fixes its doping at $N_T$ and its thickness at

$$W_T=\frac{V}{E_c/2}.$$

For the field-stop design, set $u=N/N_T$. Then $S=E_c\sqrt{1-u}$, and

$$\frac{W}{W_T}=\frac{1}{1+\sqrt{1-u}},\qquad D_{\min}=\frac{\varepsilon E_c}{q}\sqrt{1-u}.$$

As $N\to0$ at fixed $E_c$ and $V$, the thickness ratio tends to $1/2$. The field becomes a rectangle of height $E_c$, which encloses the same area as the triangle on half the base. The dose then tends to $\varepsilon E_c/q$, because the stop layer must end the full peak field.

The doping of the triangular design stays at $N_T$ in this comparison. The limit $N\to0$ concerns the field-stop design.

Expanding the ratio for small $u$ gives

$$\frac{W}{W_T}=\frac12+\frac{u}{8}+O(u^2).$$

To first order, drift doping adds $uW_T/8$ to the limiting thickness. As $u$ rises from 0 to 1, $W$ grows from $W_T/2$ to $W_T$ and the required dose falls to zero.

## Problem 5: the stop layer's own voltage, and a dose that falls short

*(a) The stop layer has uniform ionised doping $N_s$ and at least the minimum dose. How deep does the field enter, and what voltage drops there? (b) The drift layer keeps its $W$ and $N$, but the ionised dose is $D'<D_{\min}$. How much drift-layer voltage is lost if the field must still end before the collector?*

**Solution.** (a) The field falls from $E_W$ with slope $-qN_s/\varepsilon$ and vanishes at the depth

$$d_s=\frac{\varepsilon E_W}{qN_s}=\frac{D_{\min}}{N_s}.$$

The area of this small triangle is

$$V_s=\frac{E_Wd_s}{2}=\frac{\varepsilon E_W^2}{2qN_s}.$$

It adds to $V$. At fixed $E_W$, a higher $N_s$ makes both $d_s$ and $V_s$ smaller while the ionised dose $N_sd_s$ stays the same.

(b) The largest junction field that the available charge can end is now $E_0=q(NW+D')/\varepsilon$. Putting $E_0$ in place of $E_c$ in the voltage formula gives

$$V'=\frac{qD'W}{\varepsilon}+\frac{qNW^2}{2\varepsilon}.$$

With $D'=D_{\min}$ this returns $V$, so the loss is

$$V-V'=\frac{qW}{\varepsilon}\left(D_{\min}-D'\right).$$

The lost voltage is proportional to the missing dose and to the drift-layer thickness.

## Problem 6: a silicon field-stop IGBT for 1200 V

*Size the drift layer so that it carries 1200 V by itself at 300 K. Find the minimum ionised dose, compare with the triangular design, and evaluate both parts of Problem 5.*

**Solution.** The static relative permittivity of silicon at 300 K is 11.7 (compiled value, Ioffe Institute). The model parameters are an assumed peak field $E_c$ = 2 × 10⁵ V/cm, an assumed drift doping $N$ = 5 × 10¹³ cm⁻³ and an assumed uniform stop doping $N_s$ = 10¹⁶ cm⁻³. The results below belong to this model.

**Step 1: is the doping admissible?** Problem 3 gives $N_T$ = 1.08 × 10¹⁴ cm⁻³. The assumed $N$ lies below it, with $u$ = 0.464.

**Step 2: residual field and thickness.** The square root gives $E_W=S$ = 1.46 × 10⁵ V/cm, and therefore

$W$ = 69.3 µm.

As a check, the mean of the two end fields is 1.73 × 10⁵ V/cm. Multiplied by $W$, it returns 1200 V.

**Step 3: dose.** The charge needed to end the peak field is $\varepsilon E_c/q$ = 1.29 × 10¹² cm⁻². The drift layer supplies $NW$ = 3.46 × 10¹¹ cm⁻². The stop layer must supply the difference,

$D_{\min}$ = 9.47 × 10¹¹ cm⁻².

This counts ionised donors. If some implanted atoms do not become ionised donors, the implanted dose must be larger by the corresponding factor.

**Step 4: comparison.** The table sets the design between its two limits, all at the same $E_c$ and $V$.

| Design | $N$ (cm⁻³) | $W$ (µm) | $E_W$ (V/cm) | $D_{\min}$ (cm⁻²) |
|---|---|---|---|---|
| Rectangular limit | → 0 | 60 | 2 × 10⁵ | 1.29 × 10¹² |
| Field stop | 5 × 10¹³ | 69.3 | 1.46 × 10⁵ | 9.47 × 10¹¹ |
| Triangular | 1.08 × 10¹⁴ | 120 | 0 | 0 |

The field stop shortens the drift layer by 50.7 µm relative to the triangular design. Its thickness is 0.577 of the triangular value, above the limiting ratio $1/2$ because $N$ is finite.

**Step 5: the stop layer itself.** The field enters the stop layer to a depth $d_s$ = 0.947 µm, so the layer must be at least this thick. The voltage dropped there is $V_s$ = 6.93 V, less than one hundredth of $V$. It comes on top of the 1200 V carried by the drift layer.

**Step 6: an underdosed wafer.** Suppose the ionised dose falls short of $D_{\min}$ by a fraction 0.1. With $W$ and $N$ unchanged, the drift layer loses 101 V. The field then reaches the collector once the drift-layer voltage exceeds 1100 V.

For your process sheet, the model therefore asks for a drift layer of 69.3 µm and an ionised field-stop dose of at least 9.47 × 10¹¹ cm⁻².